# Nitrogen on carbon sites in SiC under the silicon nitride limit

A nitrogen atom replaces one carbon atom in a large supercell of SiC. The crystal exchanges atoms with reservoirs of silicon, carbon and nitrogen, whose chemical potentials are \(\mu_{\rm Si}\), \(\mu_{\rm C}\) and \(\mu_{\rm N}\). Write \(\Delta\mu_i\) for a potential measured from its elemental phase: solid silicon, graphite, and half of an N₂ molecule. Let \(-h\) and \(-H\) be the formation enthalpies of SiC and Si₃N₄ per formula unit, so that \(h\) and \(H\) are positive. Rough values are \(h=0.7\) eV and \(H=8\) eV. Parts (a) to (e) neglect thermal contributions, and all compounds are taken as stoichiometric. Algebra is in atomic units, with \(k_{\rm B}\) kept so that temperatures can be in kelvin.

## (a) Growth conditions and the formation energy

**Question.** Write the formation energy of the defect in charge state \(q\), identify the part that depends on growth conditions, and find the range of \(\Delta\mu_{\rm Si}\) in which SiC is stable against its elements. Do the charge-transition levels depend on the position in this range?

**Answer.** The formation energy is the energy of the defective cell, minus that of the perfect cell, minus the energy of the atoms added, plus that of the atoms removed. One nitrogen atom is added and one carbon atom is removed. The \(q\) electrons taken out go to a reservoir at the Fermi level, so

\[
E_f^{(q)}=E_{\rm def}^{(q)}-E_{\rm host}+\mu_{\rm C}-\mu_{\rm N}
+q(E_V+E_F)+E_{\rm corr}^{(q)} .
\]

Here \(E_F\) is measured from the valence-band edge \(E_V\), and \(E_{\rm corr}^{(q)}\) removes the error of the finite charged cell. At fixed \(q\) and \(E_F\), everything except \(\mu_{\rm C}-\mu_{\rm N}\) is a constant. Collecting the constants, including the elemental reference energies, in \(A_q\) gives

\[
E_f^{(q)}=A_q+\Delta\mu_{\rm C}-\Delta\mu_{\rm N}. \tag{1}
\]

Equilibrium with the host requires \(\mu_{\rm Si}+\mu_{\rm C}=\mu_{\rm SiC}\). Subtracting the elemental energies from both sides leaves the formation enthalpy on the right:

\[
\Delta\mu_{\rm Si}+\Delta\mu_{\rm C}=-h. \tag{2}
\]

Silicon would precipitate if \(\Delta\mu_{\rm Si}>0\), and graphite if \(\Delta\mu_{\rm C}>0\). The second condition, with (2), reads \(-h-\Delta\mu_{\rm Si}\le0\). Hence

\[
-h\le\Delta\mu_{\rm Si}\le0 .
\]

The lower end is carbon-rich and the upper end silicon-rich. With the rough input the range is from \(-0.70\) to \(0\) eV.

A charge-transition level is the value of \(E_F\) at which two charge states of the same defect have equal formation energy. The term \(\Delta\mu_{\rm C}-\Delta\mu_{\rm N}\) is the same for both and cancels. The levels therefore do not move within the stability range, although the formation energies do.

## (b) The nitride limit

**Question.** Nitrogen is supplied up to the point at which Si₃N₄ would form. Find the formation energy as a function of \(\Delta\mu_{\rm Si}\) at fixed \(q\) and \(E_F\), and its total change across the stability range. Check that N₂ does not set a lower limit.

**Answer.** Si₃N₄ does not precipitate as long as

\[
3\Delta\mu_{\rm Si}+4\Delta\mu_{\rm N}\le-H .
\]

By (1), the formation energy is lowest when \(\Delta\mu_{\rm N}\) is highest, which is the case of equality:

\[
\Delta\mu_{\rm N}=-\frac{H+3\Delta\mu_{\rm Si}}{4}. \tag{3}
\]

From (2), \(\Delta\mu_{\rm C}=-h-\Delta\mu_{\rm Si}\). Inserting both in (1),

\[
E_f^{(q)}=A_q-h-\Delta\mu_{\rm Si}+\frac{H}{4}+\frac{3}{4}\Delta\mu_{\rm Si}
=A_q-h+\frac H4-\frac14\Delta\mu_{\rm Si}. \tag{4}
\]

The slope is \(-1/4\). Between the two ends \(\Delta\mu_{\rm Si}\) changes by \(h\), so

\[
E_f(\text{C-rich})-E_f(\text{Si-rich})=\frac h4=\frac{0.70}{4}=0.175\ \text{eV}. \tag{5}
\]

The formation energy is lowest at the silicon-rich end. Two effects oppose each other there. Carbon is scarce, so its removal costs less, by the full \(h\). But silicon is plentiful, so the nitride forms at a lower nitrogen potential, and this takes back \(3h/4\).

Equation (3) gives \(\Delta\mu_{\rm N}=-8/4=-2.0\) eV at the silicon-rich end and \(-(8-2.1)/4=-1.475\) eV at the carbon-rich end. Both are negative, so the nitride is a stricter limit than N₂ throughout the range. It is assumed that no other nitride or carbonitride is stricter still.

The nitride enthalpy has dropped out of (5), but not out of (4). An error of 0.5 eV in \(H\) would shift the whole line by \(0.5/4\approx0.13\) eV and leave its slope unchanged.

## (c) The same result from balanced reactions

**Question.** Write the reaction that creates the defect at each end of the range, using only phases present there, and recover the change without chemical potentials.

**Answer.** At the silicon-rich end the available phases are Si, SiC and Si₃N₄. The nitrogen atom comes from one quarter of a nitride unit, which also releases three quarters of a silicon atom. The displaced carbon atom needs one whole silicon atom to form SiC, so another quarter must be drawn from elemental silicon:

\[
\text{host}+\tfrac14\text{Si}_3\text{N}_4+\tfrac14\text{Si}
\longrightarrow\text{defect}+\text{SiC}.
\]

At the carbon-rich end there is no elemental silicon. The three quarters released by the nitride bind three quarters of the displaced carbon, and the rest becomes graphite:

\[
\text{host}+\tfrac14\text{Si}_3\text{N}_4
\longrightarrow\text{defect}+\tfrac34\text{SiC}+\tfrac14\text{C}.
\]

Subtract the first reaction energy from the second. The host, the defect and the nitride cancel, which leaves

\[
\tfrac34E_{\rm SiC}+\tfrac14E_{\rm C}-E_{\rm SiC}+\tfrac14E_{\rm Si}
=\tfrac14\left(E_{\rm Si}+E_{\rm C}-E_{\rm SiC}\right)=\frac h4 .
\]

The two ends thus differ by one quarter of the reaction that forms SiC. The energy of the defect itself plays no part. In a numerical test with arbitrary energies for the atoms, host and defect, solving the two atom balances gave the same 0.175 eV.

## (d) Two comparisons

**Question.** Find the corresponding change (i) for nitrogen on a carbon site when \(\Delta\mu_{\rm N}\) is held constant, and (ii) for nitrogen on a silicon site under the nitride limit. What property of the nitride fixes the slope in (4)?

**Answer.** (i) With \(\Delta\mu_{\rm N}\) constant, (1) and (2) give a slope of \(-1\), and the change is

\[
E_f(\text{C-rich})-E_f(\text{Si-rich})=h=0.70\ \text{eV}.
\]

For this to hold over the full range without nitride precipitation, the constant must satisfy \(\Delta\mu_{\rm N}\le-H/4=-2.0\) eV, the strictest value of (3).

(ii) On a silicon site, silicon is the atom removed, so the variable part is

\[
\Delta\mu_{\rm Si}-\Delta\mu_{\rm N}
=\Delta\mu_{\rm Si}+\frac{H+3\Delta\mu_{\rm Si}}4
=\frac H4+\frac74\Delta\mu_{\rm Si}.
\]

The carbon-rich value minus the silicon-rich value is \(-7h/4=-1.225\) eV. Here the two effects add: carbon-rich conditions make silicon easier to remove and also raise the permitted nitrogen potential.

For a limiting nitride Si\(_a\)N\(_b\), the equality \(a\Delta\mu_{\rm Si}+b\Delta\mu_{\rm N}=\text{constant}\) gives \(\Delta\mu_{\rm N}\) a slope of \(-a/b\). The slope of the carbon-site formation energy is then \(-1+a/b\). The factor of one quarter therefore comes from the ratio 3:4 in Si₃N₄, and a 1:1 nitride would give no variation at all.

## (e) When nitrogen gas takes over

**Question.** Suppose that N₂ can also limit the nitrogen potential. Let \(D\) be minus the free energy of \(3\,\text{Si}+2\,\text{N}_2\to\text{Si}_3\text{N}_4\) under the given conditions. Find the change in formation energy for every value of \(D\), and the condition for (5).

**Answer.** Measure \(\Delta\mu_{\rm N}\) from half of N₂ under the given conditions. The highest permitted value is the lower of the two limits,

\[
\Delta\mu_{\rm N}=\min\left[0,\,-\frac{D+3\Delta\mu_{\rm Si}}4\right].
\]

The limits cross at \(\Delta\mu_{\rm Si}=-D/3\). The nitride is the stricter one on the silicon-rich side of this point, and the gas on the carbon-rich side. There are three cases.

If \(D\ge3h\), the crossing is at or beyond the carbon-rich end. The nitride limits nitrogen throughout, and the change is \(h/4\).

If \(0\le D\le3h\), start from the silicon-rich end. Over the first distance \(D/3\) the energy rises with slope \(1/4\), and over the remaining \(h-D/3\) with slope 1:

\[
\frac14\frac D3+\left(h-\frac D3\right)=h-\frac D4 .
\]

If \(D\le0\), the gas limits nitrogen throughout, and the change is \(h\). The three cases combine into

\[
E_f(\text{C-rich})-E_f(\text{Si-rich})
=h-\frac14\min\left[\max(D,0),3h\right]. \tag{6}
\]

Equation (5) thus requires \(D\ge3h\). In the zero-temperature estimate \(D=H=8\) eV and \(3h=2.1\) eV, so the condition is met with a wide margin. Temperature reduces this margin because the gas has a large entropy.

## (f) Growth temperature

**Question.** Estimate the quarter-law change at 1900 K, where \(k_{\rm B}T=0.1637\) eV, and the N₂ pressures at which Si₃N₄ coexists with SiC at the two ends. Treat the solids as Debye solids with rough Debye temperatures of 640 K (Si), 1700 K (C), 1200 K (SiC) and 1100 K (Si₃N₄). Take silicon to melt at 1700 K with a heat of 0.5 eV per atom. For N₂ use a bond length of 1.1 Å and a vibration quantum of 0.29 eV.

**Answer.** The derivation in (b) used only equilibrium conditions, so it holds with free energies in place of enthalpies. The thermal free energy per atom of a Debye solid, without zero-point energy, is

\[
F=\frac{9k_{\rm B}T}{x^3}\int_0^x t^2\ln(1-e^{-t})\,dt,\qquad x=\theta/T .
\]

The zero-point part is counted in the enthalpies. At 1900 K the silicon reference is the liquid, for which \(0.5(1-1900/1700)\) eV is added to \(F_{\rm Si}\). The negative of the formation free energy of SiC is then

\[
h_T=h-2F_{\rm SiC}+F_{\rm Si}+F_{\rm C}=0.511\ \text{eV},
\]

and the change is \(h_T/4=0.128\) eV. The digits follow from the rough input: a 5% change in the Debye temperature of SiC alone shifts \(h_T\) by about 0.04 eV. The vibrational free energy of the defect relative to the host is the same at both ends and cancels. At fixed Fermi level and dilute concentration, the solubility is therefore higher at the silicon-rich end by

\[
e^{h_T/4k_{\rm B}T}=e^{0.1277/0.1637}=2.18 .
\]

For the gas, let \(m\) be the molecular mass, \(\lambda=\sqrt{2\pi/(mk_{\rm B}T)}\) the thermal wavelength, \(B=1/(2I)\) the rotational constant with \(I\) the moment of inertia, and \(\omega\) the vibration quantum. Translation, rotation of a symmetric molecule and vibration give, relative to molecules in their ground state,

\[
\mu_{{\rm N}_2}=-k_{\rm B}T\left[\ln\frac{k_{\rm B}T}{p\lambda^3}
+\ln\frac{k_{\rm B}T}{2B}-\ln\left(1-e^{-\omega/k_{\rm B}T}\right)\right].
\]

A nitride unit has seven atoms, so the driving free energy is

\[
D(T,p)=H-7F_{{\rm Si}_3{\rm N}_4}+3F_{\rm Si}+2\mu_{{\rm N}_2}(T,p).
\]

By (e), gas and nitride coexist when \(D=-3\Delta\mu_{\rm Si}\). The silicon-rich end needs \(D=0\), which gives \(p_{\rm Si}\approx87\) Torr. The carbon-rich end needs \(D=3h_T\). Since \(D\) contains \(2k_{\rm B}T\ln p\),

\[
\frac{p_{\rm C}}{p_{\rm Si}}=e^{3h_T/2k_{\rm B}T}\approx1.1\times10^2,
\qquad p_{\rm C}\approx9\times10^3\ \text{Torr}.
\]

These are order-of-magnitude estimates: an error of 0.5 eV in \(H\) alone changes each pressure by a factor \(e^{0.5/(2\times0.1637)}=4.6\), and a change of 100 K in the Debye temperature of the nitride changes each by a factor of about 2.

If the N₂ pressure instead sets an upper bound on the nitrogen potential, as in (e), (6) applies with \(h_T\). At 1 Torr, \(D<0\) and the change is the full 0.511 eV. At about 900 Torr, the geometric mean of the two threshold pressures, \(D=3h_T/2\) and the change is \(h_T-3h_T/8=5h_T/8=0.319\) eV. On the silicon-rich half of the range the nitride then holds nitrogen below the gas value. A crystal in equilibrium with the gas itself at this pressure can reach only \(-h_T\le\Delta\mu_{\rm Si}\le-h_T/2\) before the nitride precipitates, and over that part the change is \(h_T/2=0.255\) eV. The quarter law applies across the whole range only when the nitride is maintained up to the carbon-rich end.

## (g) A Fermi level set by the donors

**Question.** So far \(E_F\) was fixed. Let charge neutrality determine it, with nitrogen a fully ionised single donor. Find how the change in formation energy is modified, and evaluate it at 1900 K for a rough solubility of \(10^{20}\) cm⁻³ at the silicon-rich end. Use rough density-of-states masses of 0.8 (electrons) and 1.2 (holes) and a gap of 2.6 eV.

**Answer.** Let \(\eta=(E_F-E_c)/k_{\rm B}T\), with \(E_c\) the conduction-band edge, and write \(E_f=E_0+k_{\rm B}T\eta\), where \(E_0\) carries the dependence on growth conditions. The donor density is proportional to \(e^{-E_f/k_{\rm B}T}\). If nearly all electrons come from donors, the electron density \(n\) equals the donor density. Define \(s=d\ln n/d\eta\). Equating the logarithmic changes of the two densities,

\[
s\,d\eta=-\frac{dE_0}{k_{\rm B}T}-d\eta
\quad\Rightarrow\quad
k_{\rm B}T\,d\eta=-\frac{dE_0}{1+s},
\]

\[
dE_f=dE_0+k_{\rm B}T\,d\eta=\frac{s}{1+s}\,dE_0 . \tag{7}
\]

For a nondegenerate band \(n\propto e^\eta\), so \(s=1\) and the change is halved, to \(h_T/8\). With Fermi–Dirac occupation \(f\) and a parabolic band,

\[
s=\frac{\int_0^\infty\sqrt t\,f(1-f)\,dt}{\int_0^\infty\sqrt t\,f\,dt}<1,
\]

so degeneracy brings the change below one half. In the opposite, intrinsic regime, thermally generated electrons and holes fix \(\eta\), and the full \(h_T/4\) returns.

In the example the intrinsic density is \(1.4\times10^{17}\) cm⁻³, far below the donor density. The conduction-band effective density is \(2.9\times10^{20}\) cm⁻³, so degeneracy is mild. Solving neutrality at both ends gives \(E_F-E_c=-0.152\) eV (silicon-rich) and \(-0.219\) eV (carbon-rich). The Fermi level falls by 0.067 eV, and

\[
0.128-0.067=0.061\ \text{eV},
\]

which is 0.48 of the fixed-level change. The donor density falls from \(1.0\times10^{20}\) to \(6.9\times10^{19}\) cm⁻³, a factor of 1.45 instead of 2.18.

Full ionisation is supported by the Mott estimate. With permittivity 10 and a valley mass of 0.4, the donor radius is \(a^*=10/0.4=25\) bohr, and \((0.25/a^*)^3\) corresponds to \(6.7\times10^{18}\) cm⁻³. Both donor densities are at least ten times higher, so a separate bound level is not expected for such a hydrogenic donor, bound by about 0.05 eV. A deeper donor, such as nitrogen on the cubic site of 4H-SiC at roughly 0.10 to 0.12 eV, has a radius of about 11 to 14 bohr and a Mott density of \(4\) to \(7\times10^{19}\) cm⁻³, comparable with the donor densities, so the estimate does not establish full ionisation for it. The estimate is a low-temperature criterion, and the result depends on it: if a level bound by 0.05 eV, with twofold spin degeneracy, survived, only about 0.6 of the donors would be ionised at the silicon-rich end, and the density ratio would be about 1.7 instead of 1.45. About 0.2% of the carbon sites are filled, which is dilute as a count of sites; donor interactions and gap narrowing are nevertheless neglected, and they are not small: the distance at which two unit charges interact with energy \(k_{\rm B}T\) is about 9 Å, about half the mean spacing of the charges, donors and electrons together, which is about 17 Å, and Debye–Hückel screening estimates raise the density ratio from 1.45 to between about 1.5 and 1.7, depending on the short-range cutoff.

## (h) Comparison with epitaxial growth

**Question.** Does the result of (b) describe nitrogen doping in the epitaxy of 4H-SiC?

**Answer.** It describes a solubility limit, and ordinary doping usually lies below it. Epitaxy is commonly done near 1900 K in hydrogen, with N₂ a small part of a total pressure of roughly 100 Torr. The estimated threshold at the silicon-rich end is 87 Torr, or about 19 Torr if \(H\) is larger by 0.5 eV. An N₂ pressure of a few Torr or less stays below both values, so in these rough estimates the nitride does not control the nitrogen potential at 1900 K. The margin shrinks quickly on cooling: at 1800 K the two values fall to about 18 and 4 Torr. At a fixed N₂ pressure below the threshold the equilibrium change is 0.511 eV, four times the quarter-law value. The density of \(10^{20}\) cm⁻³ is also far above that of lightly doped drift layers, roughly \(10^{14}\) to \(10^{16}\) cm⁻³. Such layers are intrinsic at the growth temperature in this model. As long as the silicon-rich end also stays well below the intrinsic density, neutrality does not halve the change, and the equilibrium density ratio between the two ends would be close to \(e^{0.511/0.1637}\approx23\). With \(10^{16}\) cm⁻³ at the carbon-rich end, the silicon-rich end reaches the intrinsic density and the ratio drops to about 14. Real incorporation also depends on surface kinetics and crystal face, which the model omits and whose effect it cannot size. Its use here is to identify which reservoir controls nitrogen before a computed formation energy is compared with a doping trend. The main input values and results are collected in the numerical output.

## Values computed for the example and the checks

```
SiC formation enthalpy, rough input: -0.70 eV
Si3N4 formation enthalpy, rough input: -8.00 eV
d_si range: -0.700 to 0.000 eV
d_n at C-rich end: -1.475 eV
d_n at Si-rich end: -2.000 eV
slope of formation energy with d_si: -0.2500
N_C change, C-rich minus Si-rich: 0.1750 eV
same from balanced reactions: 0.1750 eV
N_C change at fixed d_n: 0.7000 eV
N_Si change, nitride limit: -1.2250 eV
nitride enthalpy needed, 3h: 2.10 eV
temperature: 1900 K; kT: 0.1637 eV
Debye temperature Si, rough: 640 K
Debye temperature C, rough: 1700 K
Debye temperature SiC, rough: 1200 K
Debye temperature Si3N4, rough: 1100 K
Si melting, rough: 1700 K, 0.5 eV
N2 bond, rough: 1.1 angstrom
N2 vibration quantum, rough: 0.29 eV
SiC formation free energy at T: -0.511 eV
quarter-law change at T: 0.1277 eV
density ratio at fixed E_F: 2.18
N2 pressure for nitride, Si-rich: 87 Torr
N2 pressure for nitride, C-rich: 9.3e+03 Torr
pressure factor for 0.5 eV error: 4.6
N_C change at 1 Torr N2: 0.511 eV
N_C change at 9e+02 Torr N2: 0.319 eV
electron, hole DOS masses, rough: 0.8, 1.2 m_e
band gap at T, rough: 2.6 eV
conduction-band density Nc: 2.86e+20 cm^-3
intrinsic density: 1.4e+17 cm^-3
N density Si-rich, rough input: 1.0e+20 cm^-3
N density C-rich, neutrality: 6.90e+19 cm^-3
E_F - E_c, Si-rich: -0.152 eV
E_F - E_c, C-rich: -0.219 eV
N_C change with neutrality: 0.0607 eV
ratio to fixed-E_F change: 0.476
lattice constant, rough: 4.36 angstrom
fraction of C sites filled: 2.07e-03
permittivity, valley mass, rough: 10, 0.4 m_e
Mott density estimate: 6.7e+18 cm^-3
```
